# Pair natural orbitals of a diagonal MP2 pair and their optimal truncation, part 2

How many virtual orbitals does a correlated electron pair need, and what does truncation cost? Hartree atomic units are used, with a closed-shell Hartree–Fock reference \(|0\rangle\) and real orbitals. The occupied orbitals \(\phi_i\) are canonical or localized, with Fock matrix \(f_{ij}\); the virtual orbitals \(\phi_a\) are orthonormal and canonical, with energies \(e_a\). Two-electron integrals are

\[
(ia|jb)=\iint \frac{\phi_i(\mathbf r)\phi_a(\mathbf r)\,\phi_j(\mathbf r')\phi_b(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .
\]

For the diagonal pair, with both electrons leaving \(i\), \(K_{ab}=(ia|ib)\), \(x_a=e_a-f_{ii}>0\) and \(\Delta_{ab}=x_a+x_b\), with extremes \(\Delta_{\min}=2x_{\min}\) and \(\Delta_{\max}=2x_{\max}\). Neglecting the couplings \(f_{ij}\), \(i\neq j\), gives the semicanonical MP2 amplitudes and pair energy

\[
T_{ab}=-\frac{K_{ab}}{\Delta_{ab}},\qquad e_{ii}=\sum_{ab}K_{ab}T_{ab},
\]

which minimize \(J[X]=2\sum K_{ab}X_{ab}+\sum\Delta_{ab}X_{ab}^2\).

**Lemma 2.** The spin-summed pair density is \(TT^{\mathsf T}+T^{\mathsf T}T\), so \(D=2T^2\) for symmetric \(T\). Its orthonormal eigenvectors \(\varphi_p\) are the pair natural orbitals (PNOs), with occupations \(n_p\) in decreasing order.

**Lemma 3.** \(T\) has no positive eigenvalue. The proof writes \(1/\Delta_{ab}\) as an integral over \(s\) of \(e^{-x_as}e^{-x_bs}\) and uses \(\sum_{ab}w_aK_{ab}w_b\ge0\), the Coulomb interaction of a real density with itself.

**Theorem.** (a) The PNOs diagonalize \(T\), with \(t_p=-\sqrt{n_p/2}\). (b) For amplitudes \(X\) confined to any \(r\)-dimensional subspace with projector \(P\),

\[
\|T-X\|^2\ \ge\ \sum_{p>r}t_p^2=\frac12\sum_{p>r}n_p ,\qquad \|M\|^2=\sum_{ab}M_{ab}^2 ,
\]

with equality for the first \(r\) PNOs and \(X=PTP\).

**Energy proposition.** Let \(F\) be the virtual Fock matrix and \(\omega_p=F_{pp}-f_{ii}\) in the PNO basis. The amplitude equation and its diagonal element give

\[
K+FT+TF-2f_{ii}T=0,\qquad K_{pp}=-2t_p\,\omega_p .
\]

If a set \(R\) of PNOs is kept, solving again returns the old amplitudes, and the energy \(E_R\) obeys

\[
E_R-e_{ii}=\sum_{p\notin R}n_p\,\omega_p ,
\]

\[
\frac{\Delta_{\min}}2\sum_{p\notin R}n_p\ \le\ E_R-e_{ii}\ \le\ \frac{\Delta_{\max}}2\sum_{p\notin R}n_p .
\]

### How many PNOs a threshold can keep

In a local method the number of orbitals per pair should not grow with the molecule. If \(N(\tau)\) PNOs have \(n_p>\tau\), then \(\tau N(\tau)\le\operatorname{tr}D\). The trace is bounded as follows. Since \(K_{ab}\) is the overlap of the product \(\phi_a\phi_b\) with the function \(\phi_i(\mathbf r_1)\phi_i(\mathbf r_2)/r_{12}\), and since the products are orthonormal, the sum of squared overlaps cannot exceed the squared norm of that function:

\[
\sum_{ab}K_{ab}^2\le\iint\frac{\phi_i(\mathbf r_1)^2\phi_i(\mathbf r_2)^2}{r_{12}^2}\,d\mathbf r_1d\mathbf r_2\equiv Q_i .
\]

With \(T_{ab}^2=K_{ab}^2/\Delta_{ab}^2\le K_{ab}^2/\Delta_{\min}^2\),

\[
N(\tau)\le\frac{\operatorname{tr}D}{\tau}\le\frac{2Q_i}{\tau\,\Delta_{\min}^2}.
\]

The right side contains the shape of the occupied orbital and the gap \(x_{\min}=\Delta_{\min}/2\) between \(f_{ii}\) and the lowest virtual energy, but not the number of virtual orbitals. If the shape of \(\phi_i\) settles, so that \(Q_i\) stays bounded, and the gap stays open while the molecule or the basis grows, the number of PNOs kept for this pair remains bounded. The bound diverges when \(x_{\min}\to0\), where the smallest denominator of the amplitudes vanishes. This gap is not the HOMO–LUMO gap: for a localized orbital \(f_{ii}\) is a weighted mean of occupied canonical energies and can lie well below the highest one, so \(x_{\min}\) can stay finite while the HOMO–LUMO gap closes.

### The best norm is not the best energy

The PNOs are optimal for the amplitude matrix. They are in general not optimal for the energy at fixed \(r\), as the case \(r=1\) shows. With a single normalized virtual orbital \(v\), write \(k=v^{\mathsf T}Kv\) and \(x=v^{\mathsf T}Fv-f_{ii}\). Minimizing \(2kX+2xX^2\) over the one amplitude \(X\) gives \(X=-k/(2x)\) and

\[
\varepsilon(v)=-\frac{k^2}{2x}.
\]

Start from \(v=\varphi_p\) and mix in a small amount \(\eta\) of another PNO \(\varphi_q\). The norm changes in second order only, while \(dk/d\eta=2K_{qp}\) and \(dx/d\eta=2F_{qp}\). Hence

\[
\frac{d\varepsilon}{d\eta}=-\frac{2k}{x}K_{qp}+\frac{k^2}{x^2}F_{qp}.
\]

From the previous section, \(k/x=K_{pp}/\omega_p=-2t_p\). The off-diagonal element of the amplitude equation is \(K_{qp}+F_{qp}t_p+t_qF_{qp}=0\), so \(K_{qp}=-(t_p+t_q)F_{qp}\). Inserting both,

\[
\frac{d\varepsilon}{d\eta}=-4t_p(t_p+t_q)F_{qp}+4t_p^2F_{qp}=-4\,t_p\,t_q\,F_{qp}.
\]

For \(t_p\neq0\), the slope vanishes for all \(q\) only if the Fock operator does not couple \(\varphi_p\) to any other PNO with nonzero amplitude. Otherwise a small rotation lowers the energy below that of \(\varphi_p\). For \(p=1\) this means that the most occupied PNO is then not the best single orbital for the energy.

There is a limit in which the conflict disappears. If all virtual energies are equal, \(F\) is a multiple of the unit matrix, every \(F_{qp}\) with \(q\ne p\) is zero, and \(\Delta_{ab}\) is a constant \(\Delta\). In any subspace the amplitudes are then \(X=-PKP/\Delta=PTP\), and the energy is \(-\Delta\|PTP\|^2\). The subspace that retains the most norm also retains the most energy. The difference between the two criteria comes from the spread of the virtual energies.

### Coupled amplitudes

For localized orbitals the full MP2 equations contain the couplings \(f_{ij}\). Their solution follows from the canonical amplitudes by rotation. Let \(\phi_i=\sum_kU_{ki}\phi_k\), with canonical \(k,l\) of energies \(e_k,e_l\), all below every \(e_a\). Then

\[
T^{\rm c}_{ab}=-\sum_{kl}U_{ki}U_{li}\frac{(ka|lb)}{e_a+e_b-e_k-e_l}=-\int_0^\infty ds\;e^{-(e_a+e_b)s}\,(\tilde\imath_s a|\tilde\imath_s b),
\]

where \(\tilde\imath_s=\sum_kU_{ki}e^{e_ks}\phi_k\). For each \(s\) the integrals are again those of one orbital with itself, so the argument of Lemma 3 applies and \(T^{\rm c}\) has no positive eigenvalue. It is symmetric, and parts (a) and (b) of the theorem hold for it. The energy proposition does not carry over unchanged, because its amplitude equation has no terms that link different pairs.

### Pairs of two different orbitals

For \(i\neq j\) the amplitudes \(T_{ab}=-(ia|jb)/(e_a+e_b-f_{ii}-f_{jj})\) need not be symmetric. Split them into \(T=S+A\) with \(S^{\mathsf T}=S\) and \(A^{\mathsf T}=-A\). The pair function is \(\sum_{ab}T_{ab}E_{ai}E_{bj}|0\rangle\), where \(E_{ai}\) moves an electron from \(i\) to \(a\), summed over spin. It has four orthogonal spin parts.

The two parts with opposite spins each have amplitudes \(T\) and contribute \(TT^{\mathsf T}+T^{\mathsf T}T\), as in Lemma 2. In this sum the mixed terms cancel:

\[
(S+A)(S-A)+(S-A)(S+A)=2S^2-2A^2=2S^2+2A^{\mathsf T}A .
\]

In the two parts with equal spins, exchanging \(a\) and \(b\) changes the sign of the determinant, so the amplitude of a distinct determinant is \(T_{ab}-T_{ba}=2A_{ab}\). Each of these parts contributes \((2A)(2A)^{\mathsf T}=4A^{\mathsf T}A\). The sum is

\[
D=2(2S^2+2A^{\mathsf T}A)+2\cdot4A^{\mathsf T}A=4S^2+12A^{\mathsf T}A .
\]

The eigenvectors of this \(D\) are the PNOs of the pair, but they cannot diagonalize \(T\) when \(A\neq0\). A matrix that is diagonal in a real orthonormal basis is symmetric, so no such basis exists. The occupations still rank the orbitals by their share of the pair density, while the optimality proof above, which used the diagonal form, is limited to the diagonal pair.

### Example: the bond pair of HCl

The molecule is placed at a chosen distance of 2.4 bohr and treated with RHF and MP2 in the cc-pVTZ basis. Five core orbitals are frozen, and the four valence orbitals are localized by the Boys criterion. The orbital used is the one whose centroid lies on the hydrogen side, 1.477 bohr from chlorine. The finite basis and the second-order treatment are both approximations, so the values below test the truncation and do not predict measured quantities. They are not converged with the basis. In aug-cc-pVTZ and cc-pVQZ the pair energy becomes \(-0.02456\) and \(-0.02649\) hartree and the lowest virtual energy 0.030 and 0.107 hartree. Ten PNOs then lose 5.9 % and 8.6 % of the pair energy, and ten canonical orbitals 54 % and 50 %. Thresholds of \(10^{-4}\) and \(10^{-5}\) still keep 10 and 22 PNOs, but the error at \(10^{-5}\) grows to 0.64 % and 2.4 %.

The input energies are \(f_{ii}=-0.80916\) hartree and a lowest virtual energy of 0.12559 hartree, so \(\Delta_{\min}=2(0.12559+0.80916)=1.8695\) hartree. The semicanonical pair energy is \(-0.024303\) hartree. With coupled amplitudes it is \(-0.024825\) hartree, so the neglected couplings amount to 2.1 % of the coupled value.

The first amplitude is \(t_1=-0.058084\), which gives \(n_1=2t_1^2=6.75\times10^{-3}\). With \(\operatorname{tr}T^2=0.007063\), this one orbital holds \(0.003374/0.007063=47.8\,\%\) of the squared norm. PNOs 3 and 4 have equal occupations to the printed digits, as do 5 and 6, so a cut at \(r=3\) or \(r=5\) splits a set that should be kept together. PNOs 20 and 21 are also degenerate, so the rows \(r=5\) and \(r=20\) of the table both cut through such a set. The table compares PNOs with canonical orbitals ranked by \(D_{aa}\). All entries are percentages of the full-space value, with amplitudes solved again in each subspace for the energies.

| \(r\) | norm², PNO | norm², canonical | energy, PNO | energy, canonical |
|---|---|---|---|---|
| 1 | 47.8 | 13.1 | 38.8 | 8.7 |
| 5 | 91.2 | 49.8 | 84.5 | 34.3 |
| 10 | 97.4 | 80.4 | 94.5 | 66.9 |
| 20 | 99.6 | 93.8 | 99.3 | 89.1 |

A free numerical search over five-dimensional subspaces reached 91.18 % of the squared norm, the PNO value, and did not exceed it.

The energy converges more slowly than the norm, and the proposition says why. At \(r=10\) the discarded squared norm is \(1.859\times10^{-4}\), so the discarded occupation is \(3.718\times10^{-4}\). The energy error is \(1.327\times10^{-3}\) hartree, and the occupation-weighted mean \(\omega_p\) of the discarded orbitals is

\[
\frac{1.327\times10^{-3}}{3.718\times10^{-4}}=3.57\ \text{hartree}.
\]

For the ten retained orbitals the same ratio is \((0.024303-0.001327)/(0.014126-0.000372)=1.67\) hartree. In this occupation-weighted mean the discarded orbitals lie higher than the retained ones, and each unit of occupation lost with them costs about twice as much energy. The error before and after solving the amplitudes again is the same in all printed digits, as the proposition requires. It lies between the bounds \(3.5\times10^{-4}\) and \(2.6\times10^{-3}\) hartree.

A threshold of \(10^{-4}\) on \(n_p\) keeps these ten PNOs, whereas the bound \(\operatorname{tr}D/\tau=0.014126/10^{-4}\) allows 141. It guarantees a finite number but does not estimate it. A threshold of \(10^{-5}\) keeps 22 PNOs with an error of \(8.3\times10^{-5}\) hartree, or 0.34 % of the pair energy. At \(10^{-7}\) all 39 orbitals are kept, and the printed remainder is rounding error.

For \(r=1\), the first PNO gives \(-0.009440\) hartree and an orbital optimized for the energy gives \(-0.009471\) hartree. The second is lower by 0.3 % of the PNO value, and it retains slightly less of the squared norm, 47.63 % against 47.77 %. The optimization was a local search started from the first PNO, and it was done for \(r=1\) only. The gain it found is small, but larger \(r\) were not examined.

For the pair formed by the bond orbital and a lone pair, the off-diagonal part of \(T\) in the basis of that pair's own PNOs has 0.926 of the norm of \(T\). The antisymmetric part \(A\) accounts for 0.62 of the norm. The symmetric part \(S\), which here has eigenvalues of both signs, is not diagonal in this basis either, and its off-diagonal elements carry 0.69. The two add in squares. The diagonal form is far from valid there, and the full amplitude matrix in the PNO basis has to be kept.

The numerical check checks the two density formulas, the signs of the eigenvalues, the diagonal form of \(T\), the norm optimality at \(r=5\), the energy bounds and the gain at \(r=1\), and it prints the projected and re-solved errors at \(r=10\). It does not evaluate \(\omega_p\), the slope formula or \(Q_i\); the mean values of \(\omega_p\) above are inferred from the proposition.

## Table of computed values

```
HCl distance: 2.4 bohr; basis cc-pVTZ
Valence occupied: 4; frozen core: 5; virtuals: 39
RHF energy: -460.106847 hartree
MP2 valence correlation energy: -0.202596 hartree
Local orbital centroids z (Cl at 0): 1.477 -0.175 -0.175 -0.175 bohr
Bond orbital centroid z: 1.477 bohr
Bond orbital f_ii: -0.80916 hartree
Lowest virtual energy: 0.12559 hartree
Pair energy, semicanonical: -0.024303 hartree
Pair energy, coupled amplitudes: -0.024825 hartree
Squared norm tr T^2: 0.007063; tr D: 0.014126
Largest off-diagonal |T| in PNO basis: 1.2e-16
PNO  amplitude t   occupation n
  1  -0.058084   6.7476e-03
  2  -0.034955   2.4438e-03
  3  -0.029410   1.7299e-03
  4  -0.029410   1.7299e-03
  5  -0.010707   2.2930e-04
  6  -0.010707   2.2930e-04
  7  -0.010334   2.1357e-04
  8  -0.009836   1.9349e-04
Kept in percent: r, norm PNO, norm canonical, energy PNO, energy canonical
  1   47.767   13.089   38.843    8.658
  3   77.313   32.371   69.459   21.420
  5   91.182   49.838   84.548   34.273
 10   97.368   80.373   94.538   66.930
 15   98.984   88.048   97.853   77.421
 20   99.643   93.814   99.310   89.067
 30   99.964   98.600   99.947   96.872
Threshold on n, PNOs kept, energy error (hartree)
1e-04  10 1.327e-03
1e-05  22 8.310e-05
1e-06  30 1.291e-05
1e-07  39 -2.082e-17
1e-08  39 -2.082e-17
Free search, r=5: best norm kept 91.18222 %
PNOs, r=5: norm kept 91.18222 %
Gap range: 1.8695 to 14.1944 hartree
r=10: discarded squared norm 1.8588e-04
r=10: lower bound 3.475e-04 hartree
r=10: projected error 1.327e-03 hartree
r=10: re-solved error 1.327e-03 hartree
r=10: upper bound 2.638e-03 hartree
One orbital, first PNO: energy -0.009440 hartree
One orbital, energy-optimized: -0.009471 hartree
Norm kept: PNO 47.767 %, energy-optimized 47.631 %
Bond-lone pair: off-diagonal norm share of T 0.926
```
